\section*{External Quantum Efficiency Needed for Laser Cooling of a Semiconductor}

\section*{Problem}

A semiconductor with a direct gap $E_g$ is pumped by a laser whose photon energy $E_p$ lies at the absorption edge. The electrons and holes exchange energy with the lattice, recombine, and emit luminescence whose escaping photons have a mean energy $E_f>E_p$. This is anti-Stokes emission, and the extra energy comes from lattice heat. Some pairs recombine without giving an escaping photon, and their energy heats the sample.

Let $\eta$ be the external quantum efficiency, defined here as the fraction of pump-created electron-hole pairs that finally leave the sample as photons.

\begin{enumerate}
\item[(a)] Which value of $\eta$ must be exceeded for net cooling?
\item[(b)] How large is $E_f-E_p$, and what does this give for a gap of roughly $1.4$~eV, as in GaAs, at $300$~K and below?
\item[(c)] How does parasitic absorption of the pump change the demand?
\item[(d)] What does the demand mean for the material itself, if most emitted photons are trapped and reabsorbed?
\end{enumerate}

\section*{Solution}

\subsection*{(a) Energy balance}

In the steady state let $G$ be the rate at which the pump creates pairs, $R$ the rate at which photons escape, and $L$ the rate at which pairs are lost to heat. A luminescence photon reabsorbed between the bands recreates a pair, so it counts neither as an escape nor as a loss. If a luminescence photon is absorbed in any other way, its energy becomes heat and its pair is counted in $L$. Every pump-created pair therefore ends in one of two ways:
\begin{equation}
G=R+L,\qquad \eta=\frac{R}{G}.
\end{equation}
The pump may also be absorbed by processes that create no pairs and yield heat alone. Let $r$ be the ratio of this parasitic absorption to the band-to-band absorption. The sample then takes in the power $(1+r)GE_p$ and radiates the power $RE_f$. The net cooling power is the difference,
\begin{equation}
P=RE_f-(1+r)GE_p .
\label{eq:P}
\end{equation}
The same result follows from the heat received by the lattice. For this count, assign every thermalized pair the energy $E_f$. Its true mean energy may differ, but any other value gives the same sum, because the lattice makes up the difference when a photon is emitted. Thermalization then takes $G(E_f-E_p)$ from the lattice, lost pairs return $LE_f$, and parasitic absorption adds $rGE_p$. With $L=G-R$,
\begin{equation}
LE_f+rGE_p-G(E_f-E_p)=-RE_f+(1+r)GE_p=-P .
\end{equation}
Dividing Eq.~(\ref{eq:P}) by $GE_p$ gives the cooling power relative to the power absorbed between the bands:
\begin{equation}
\frac{P}{GE_p}=\eta\,\frac{E_f}{E_p}-1-r .
\label{eq:frac}
\end{equation}
Cooling means $P>0$, hence
\begin{equation}
\eta>\frac{E_p}{E_f}\,(1+r).
\label{eq:threshold}
\end{equation}

The demand is high because gain and loss are so unequal. A successful cycle removes $E_f-E_p$. A lost pair gives back to the lattice whatever heat it took and adds the energy supplied by the pump, so it deposits $E_p$ net. One lost pair thus undoes $E_p/(E_f-E_p)$ successful cycles.

\subsection*{(b) The heat removed per photon}

In thermal equilibrium, detailed balance requires the emission at each photon energy $E$ to equal the absorption of thermal photons there. The latter is proportional to $E^2\alpha(E)/(e^{E/k_BT}-1)$, where $\alpha$ is the absorption coefficient and the refractive index is taken as constant over the narrow emission band. Under pumping, carriers that are thermalized at the lattice temperature and nondegenerate emit more strongly by a factor independent of $E$. Since $E\gg k_BT$, the photon number spectrum is
\begin{equation}
S(E)\propto E^2\alpha(E)\,e^{-E/k_BT}.
\end{equation}
Take $\alpha\propto(E-E_g)^p$ above the gap and zero below it, and define
\begin{equation}
x=\frac{E-E_g}{k_BT},\qquad u=\frac{k_BT}{E_g}.
\end{equation}
Then $E^2=E_g^2(1+ux)^2\approx E_g^2(1+2ux)$ to first order in the small number $u$. With $\int_0^\infty x^{s}e^{-x}\,dx=\Gamma(s+1)$, the averages over the weight $x^pe^{-x}$ alone are $p+1$ for $x$ and $(p+1)(p+2)$ for $x^2$. The mean excess is therefore
\begin{align}
\langle x\rangle&\approx\frac{(p+1)+2u(p+1)(p+2)}{1+2u(p+1)}\nonumber\\
&\approx(p+1)\bigl[1+2u(p+2)-2u(p+1)\bigr]=(p+1)(1+2u).
\label{eq:x}
\end{align}

Two edges are of interest. A step, $p=0$, is a simple model of an edge strengthened by the attraction between electron and hole. It gives $E_f-E_g\approx k_BT$. A square-root edge, $p=\tfrac12$, describes free carriers in parabolic bands and gives about $\tfrac32k_BT$. This larger value cannot be used in full, because a square-root edge does not absorb at $E_p=E_g$. The pump must sit somewhat higher. How much higher is a compromise between the gain per photon and the strength of the absorption: $E_g+\tfrac12k_BT$ leaves about $k_BT$, while $E_g+0.2\,k_BT$ leaves $1.35\,k_BT$ and a threshold of 97.6 percent. For an estimate we therefore set
\begin{equation}
E_p=E_g,\qquad E_f=E_g+k_BT .
\end{equation}
The heat removed per escaping photon is thus about $k_BT$. It is thermal energy of the lattice; the gap energy itself is supplied by the laser.

With $r=0$, Eq.~(\ref{eq:threshold}) becomes
\begin{equation}
\eta>\eta_0=\frac{1}{1+u}=1-u+\frac{u^2}{1+u}.
\label{eq:eta0}
\end{equation}
The last form can be checked by multiplying by $1+u$, since $(1-u)(1+u)+u^2=1$. The simple estimate $1-k_BT/E_g$ is thus too low by less than $u^2$.

At $300$~K, $k_BT=25.85$~meV, and
\begin{equation}
u=\frac{0.025852}{1.4}=0.01847,\qquad \eta_0=\frac{1}{1.01847}=0.982 .
\end{equation}
The required efficiency is about 98.2 percent. One lost pair undoes $1/u\approx54$ successful cycles. Equation~(\ref{eq:x}) gives mean excesses of $1.037\,k_BT$ for the step and $1.555\,k_BT$ for the square root. The program integrates $E^2\alpha(E)$ numerically with the exact $E^2$ and with the factor $1/(e^{(E-\mu)/k_BT}-1)$, $\mu=E_g-6k_BT$, in place of $e^{-E/k_BT}$, and finds $1.036\,k_BT$ and $1.554\,k_BT$. For the step, the difference of less than $0.001\,k_BT$ arises mainly because this factor equals $e^{-y}(1+e^{-y}+\dots)$ with $y=(E-\mu)/k_BT$, which adds a little weight near the edge. For the square root, the neglected second order in $u$ contributes nearly as much. These three-digit values keep $\alpha(E)$ at its unpumped form. With GaAs-like masses ($0.067$ and $0.5$ electron masses) this $\mu$ corresponds to about $9\times10^{16}$ pairs per cm$^3$, where band filling weakens the absorption at the edge by about 20 percent and raises the mean excess to about $1.09\,k_BT$ and $1.62\,k_BT$. Using the step value $1.036\,k_BT$ in place of $k_BT$ lowers the threshold by less than 0.1 percentage point. The shape of a real edge can move it by several tenths of a point, as noted below.

\begin{center}
\begin{tabular}{cc}
\hline
Temperature (K) & Break-even $\eta$ (percent)\\
\hline
300 & 98.2\\
200 & 98.8\\
100 & 99.4\\
77 & 99.5\\
\hline
\end{tabular}
\end{center}

The demand grows on cooling because each photon carries away less heat while a lost pair costs the same. Solving $\eta_0=1/(1+u)$ for the temperature gives
\begin{equation}
k_BT=E_g\left(\frac{1}{\eta_0}-1\right),
\end{equation}
which is $332$~K for 98 percent and $164$~K for 99 percent. The range of 98 to 99 percent therefore covers temperatures from slightly above room temperature down to about $160$~K. The gap was held fixed here. Raising it to $1.5$~eV at $100$~K changes the threshold by only 0.04 percentage point.

Break-even is not yet useful cooling. Equation~(\ref{eq:frac}) with $r=0$ gives, at $300$~K:

\begin{center}
\begin{tabular}{cc}
\hline
$\eta$ (percent) & Cooling power / absorbed power (percent)\\
\hline
97 & $-1.2$\\
98 & $-0.2$\\
99 & $+0.8$\\
100 & $+1.8$\\
\hline
\end{tabular}
\end{center}

A negative entry means heating. With $E_f-E_p=k_BT$, even a perfect emitter removes only the fraction $u$ of the absorbed power.

The estimate has limits. If a narrow exciton line carries the absorption and emission, the step model no longer fixes $E_f$. This matters most for the low-temperature rows of the first table, where $k_BT$ is no longer large compared with the exciton binding energy, about $4$~meV in GaAs. It is visible even at $300$~K: an unscreened hydrogenic edge with a binding energy of $4.2$~meV puts about 28 percent of the emission into bound lines and gives $E_f-E_g\approx0.78\,k_BT$, hence a threshold of 98.6 percent for $E_p=E_g$. Those rows show the trend of the step model rather than values for a real sample. If reabsorption removes the blue side of the spectrum before the light escapes, $E_f$ falls and the threshold rises. If the absorption has a tail below the gap, the tail also emits, which lowers $E_f$. A step with an exponential tail of width $5$ to $10$~meV gives $E_f-E_g$ between $0.8$ and $0.4\,k_BT$ at $300$~K, and thresholds of 98.6 to 99.2 percent for $E_p=E_g$. A pump placed in the tail then gains more than $k_BT$ per photon only if it lies far enough below the gap. There its band-to-band absorption is weaker, which makes parasitic absorption more important.

\subsection*{(c) Parasitic absorption}

For $r>0$ the threshold is $\eta_0(1+r)$. If parasitic absorption is $0.5$ percent of the band-to-band absorption, $r=0.005$, then at $300$~K
\begin{equation}
\eta>0.9819\times1.005=0.987 .
\end{equation}
There is also a limit that no emitter can overcome. Setting $\eta=1$ in Eq.~(\ref{eq:frac}) and requiring $P>0$ gives
\begin{equation}
r<\frac{E_f}{E_p}-1=u ,
\end{equation}
or $r<0.0185$ at $300$~K. Above this value the sample heats up even if every pair yields an escaping photon.

\subsection*{(d) What the material must achieve}

\paragraph{Trapped light.} Let $\eta_i$ be the internal efficiency, the probability that one recombination event is radiative, and $\eta_e$ the probability that an emitted photon escapes. Assume that every photon that does not escape is reabsorbed between the bands. A pair contributes to the escaping light at once with probability $\eta_i\eta_e$, or is recreated with probability $\eta_i(1-\eta_e)$ and tries again. Summing the geometric series,
\begin{equation}
\eta=\eta_i\eta_e\sum_{n=0}^{\infty}\bigl[\eta_i(1-\eta_e)\bigr]^n
=\frac{\eta_i\eta_e}{1-(1-\eta_e)\eta_i}.
\end{equation}
Taking the reciprocal and separating the terms gives
\begin{equation}
\frac1\eta-1=\frac{1}{\eta_e}\left(\frac{1}{\eta_i}-1\right).
\end{equation}
At break-even with $r=0$ the left side equals $u$, so $\eta_i=1/(1+\eta_eu)$. For $\eta_e=0.1$ and $300$~K this is $1/1.001847$, or 99.8 percent. The average number of emissions per pump-created pair is $\eta/\eta_e\approx9.8$, and each repetition is a new chance of loss.

The assumption about trapped photons is a strict one. Each escaping photon is accompanied by $(1-\eta_e)/\eta_e$ trapped ones. If a fraction $s$ of these is absorbed without recreating a pair, $1/\eta$ grows by $s(1-\eta_e)/\eta_e$, which is $9s$ for $\eta_e=0.1$. A fraction of $0.2$ percent then uses up nearly the whole margin $u=0.0185$, even if $\eta_i=1$. The rate model below sets $s=0$.

\paragraph{Competing rates.} Let $N$ be the pair density, $AN$ the loss rate per volume through defects and surfaces, $CN^3$ the Auger loss, and $BN^2$ the radiative rate. The escaping part is $\eta_eBN^2$, so
\begin{equation}
\frac1\eta=\frac{AN+\eta_eBN^2+CN^3}{\eta_eBN^2}
=1+\frac{1}{\eta_eB}\left(\frac{A}{N}+CN\right).
\end{equation}
The bracket can be written as a square plus a constant,
\begin{equation}
\frac{A}{N}+CN=\left(\sqrt{\frac{A}{N}}-\sqrt{CN}\right)^2+2\sqrt{AC}.
\end{equation}
It is smallest when the square vanishes, at $N=\sqrt{A/C}$. Defects dominate the loss at lower density and Auger recombination at higher density. The best efficiency is
\begin{equation}
\eta_{\max}=\frac{1}{1+2\sqrt{AC}/(\eta_eB)} .
\end{equation}
Cooling with $r=0$ requires $1/\eta_{\max}<1+u$, that is $2\sqrt{AC}<\eta_eBu$. Squaring both positive sides gives
\begin{equation}
A<\frac{(\eta_eB\,u)^2}{4C}.
\label{eq:A}
\end{equation}

Take a generic model with $\eta_e=0.1$, $A=2\times10^4~\mathrm{s^{-1}}$, $B=5\times10^{-10}~\mathrm{cm^3\,s^{-1}}$ and $C=5\times10^{-30}~\mathrm{cm^6\,s^{-1}}$, keeping the gap and temperature above. The density of highest efficiency is
\begin{equation}
N=\sqrt{\frac{2\times10^4}{5\times10^{-30}}}~\mathrm{cm^{-3}}
=6.3\times10^{16}~\mathrm{cm^{-3}} .
\end{equation}
Here $\sqrt{AC}=3.16\times10^{-13}~\mathrm{cm^3\,s^{-1}}$ and $\eta_eB=5\times10^{-11}~\mathrm{cm^3\,s^{-1}}$, so
\begin{equation}
\eta_{\max}=\frac{1}{1+0.0126}=0.988 .
\end{equation}
This lies above the threshold, and without parasitic absorption of pump or trapped light the model cools with about 0.6 percent of the absorbed power. Equation~(\ref{eq:A}) allows at most
\begin{equation}
A=\frac{(5\times10^{-11}\times0.01847)^2}{4\times5\times10^{-30}}~\mathrm{s^{-1}}
=4.3\times10^4~\mathrm{s^{-1}},
\end{equation}
so the nonradiative lifetime $1/A$ must exceed about $23~\mu\mathrm{s}$. This number, like the value of $\eta_i$ above, assumes that trapping leaves $E_f-E_p=k_BT$ unchanged, which holds for a sharp step. With an absorption tail the weakly absorbed red photons escape preferentially, $u$ must be replaced by the smaller $(E_f-E_p)/E_p$, and the bound tightens as its inverse square. For a $5$~meV tail, $E_p=E_g$ and an escape probability $K/(K+\alpha(E))$ with the constant $K$ chosen to average $0.1$, it becomes about $160~\mu\mathrm{s}$. The cooling power of the model peaks not at the density of highest efficiency but near $1.1\times10^{17}~\mathrm{cm^{-3}}$. These densities are not far below the conduction-band effective density of states of GaAs, about $4\times10^{17}~\mathrm{cm^{-3}}$ at $300$~K, and at $6.3\times10^{16}~\mathrm{cm^{-3}}$ band filling already weakens the pump absorption at the edge by about 14 percent. Because $\eta_e$ enters Eq.~(\ref{eq:A}) squared, doubling the escape probability at fixed $B$ and $C$ makes a four times larger $A$ tolerable. The higher threshold for $\eta$ at low temperature need not tighten this bound: for nondegenerate carriers in parabolic bands $B\propto T^{-3/2}$, so $(Bu)^2\propto1/T$, and at fixed $C$ the shortest allowed lifetime falls to about $16~\mu\mathrm{s}$ at $200$~K. The numerical output below lists most of these values with more digits.

\section*{Numbers as computed}
\begin{verbatim}
Gap used (rough GaAs value): 1.4 eV
Thermal energy kT at 300 K: 25.85 meV
kT/E_g at 300 K: 1.847 percent
Mean emission excess, step edge: 1.036 kT
Mean emission excess, square-root edge: 1.554 kT
Break-even eta_ext at 300 K: 98.19 percent
Linear estimate 1-kT/E_g: 98.15 percent
Same with step-edge spectrum: 98.12 percent
Cooling cycles undone by one lost pair: 54.2
Break-even eta_ext at 200 K: 98.78 percent
Break-even eta_ext at 100 K: 99.39 percent
Break-even eta_ext at 77 K: 99.53 percent
Break-even at 100 K with gap 1.5 eV: 99.43 percent
Temperature where break-even is 98 percent: 332 K
Temperature where break-even is 99 percent: 164 K
Cooling/absorbed power at 300 K, eta_ext=0.97: -1.21 percent
Cooling/absorbed power at 300 K, eta_ext=0.98: -0.19 percent
Cooling/absorbed power at 300 K, eta_ext=0.99: +0.83 percent
Cooling/absorbed power at 300 K, eta_ext=1.00: +1.85 percent
Parasitic ratio r in example: 0.005
Break-even eta_ext with this r: 98.68 percent
Largest r allowed at eta_ext=1: 0.0185
Escape probability eta_e: 0.10
eta_int needed at break-even: 99.82 percent
Emissions per pump-created pair there: 9.82
Model A: 2.0e+04 1/s
Model B: 5.0e-10 cm^3/s
Model C: 5.0e-30 cm^6/s
Best density: 6.32e+16 cm^-3
eta_ext at best density: 98.75 percent
Cooling/absorbed power there: +0.57 percent
Largest A that permits cooling: 4.26e+04 1/s
Shortest nonradiative lifetime 1/A: 23.5 microseconds
\end{verbatim}
